# Can the real part of a phonon self-energy be dropped?: a numerical check

```python
"""Claim under test: a decaying, energy-dependent broadening Gamma(E) must be
accompanied by the real part Delta(E) = P int dE'/(2 pi) Gamma(E')/(E-E').
With it the retarded Green function G is causal and its spectral function
A = -2 Im G has norm int A dE/(2 pi) = 1. Without it G responds before t = 0
and the norm is generally wrong, although current is still conserved.
Symbols: Sigma = Delta - i Gamma/2 self-energy; M local electron-phonon coupling;
t_hop chain hopping; omega phonon energy; n_ph Bose number. Energies are in eV
except in the solvable level model, which uses meV.
"""
import numpy as np
from itertools import combinations_with_replacement
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import fftconvolve
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import dawsn

q = const.e
hbar = const.hbar / q                     # eV s
kT = const.k * 300.0 / q                  # eV


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- Hilbert transform: principal value and equal square weight ----------
def gauss(x):
    return np.exp(-x * x)


for x0 in (0.4, 1.3):
    # the cauchy weight is 1/(x-x0), hence the minus sign
    pv = -quad(gauss, -12, 12, weight="cauchy", wvar=x0, limit=300)[0] / np.pi
    assert abs(pv - 2 / np.sqrt(np.pi) * dawsn(x0)) < 1e-7
weight_real = quad(lambda x: 4 / np.pi * dawsn(x)**2, -np.inf, np.inf, limit=300)[0]
weight_imag = quad(lambda x: gauss(x)**2, -np.inf, np.inf)[0]
assert abs(weight_real / weight_imag - 1) < 1e-6
show("Gaussian test, square weight real/imaginary part", weight_real / weight_imag)

# ---------- solvable level: Sigma = V^2/(E + i w), energies in meV ----------
V, w = 30.0, 40.0


def upper_residue(eps, v):
    """Sum of residues of the imaginary-only G in the upper half-plane."""
    poles = np.roots([1, -eps, w * w, -eps * w * w + 1j * v * v * w])
    poles = poles[poles.imag > 0]
    return np.sum((poles**2 + w * w) / (3 * poles**2 - 2 * eps * poles + w * w)), poles


def level_norm(eps, keep_real):
    def integrand(theta):
        e = w * np.tan(theta)
        sig = V * V / (e + 1j * w)
        if not keep_real:
            sig = 1j * sig.imag
        return -np.imag(1 / (e - eps - sig)) / np.pi * w / np.cos(theta)**2
    return quad(integrand, -np.pi / 2, np.pi / 2, limit=400)[0]


R0, poles0 = upper_residue(0.0, V)
y = brentq(lambda s: s**3 - w * w * s - V * V * w, w, 10 * w)
R_formula = (y * y - w * w) / (3 * y * y - w * w)
assert len(poles0) == 1 and abs(poles0[0] - 1j * y) < 1e-6
assert abs(R0 - R_formula) < 1e-8
norm_level_full, norm_level_imag = level_norm(0.0, True), level_norm(0.0, False)
assert abs(norm_level_full - 1) < 1e-7
assert abs(norm_level_imag - (1 - 2 * R_formula)) < 1e-7
assert abs(level_norm(25.0, False) - (1 - 2 * upper_residue(25.0, V)[0].real)) < 1e-7
# response before excitation by direct Fourier integration; the subtracted
# reference 1/(E+iw) is causal and contributes nothing at negative time
e_long = np.arange(-20000, 20000.25, 0.5)
tau = -0.5 / w
g_level = 1 / (e_long + 1j * V * V * w / (e_long**2 + w * w))
early = 1j * np.sum(np.exp(-1j * e_long * tau) * (g_level - 1 / (e_long + 1j * w))) * 0.5 / (2 * np.pi)
assert abs(early + R_formula * np.exp(y * tau)) < 1e-4
for eps in (0.0, 20.0, 100.0):
    slope = 4.0 * (w * w - eps**2) / (eps**2 + w * w)**2
    assert abs((-2 * upper_residue(eps, 2.0)[0].real) / (-slope) - 1) < 0.02
eps_accident = brentq(lambda s: upper_residue(s, V)[0].real, 5, 200)
R_accident = abs(upper_residue(eps_accident, V)[0])
assert abs(level_norm(eps_accident, False) - 1) < 1e-6 and R_accident > 0.01
show("Level model coupling V", V, "meV")
show("Level model bath width w", w, "meV")
show("Level model upper pole height y", y, "meV")
show("Level model residue R", R_formula)
show("Level model norm, complete", norm_level_full, digits=6)
show("Level model norm, imaginary-only", norm_level_imag)
show("Level model i*hbar*G at t=-hbar/(2w), imaginary-only", early.real)
show("Detuning with accidentally correct norm", eps_accident, "meV")
show("Residue magnitude at that detuning", R_accident)

# ---------- channel parameters (rough Ga2O3-like values) ----------
mass_ratio, spacing, omega, M = 0.28, 0.5e-9, 0.044, 0.11
mass = mass_ratio * const.m_e
t_hop = const.hbar**2 / (2 * mass * spacing**2) / q
n_ph = 1 / np.expm1(omega / kT)
dE = 0.0005
E = -3 + dE * np.arange(16001)
shift = round(omega / dE)


def hilbert(half_gamma):
    """Real part from Gamma/2 on a uniform grid along axis 0 (odd-point rule)."""
    n = half_gamma.shape[0]
    m = np.arange(-n + 1, n)
    kernel = np.zeros(2 * n - 1)
    odd = m % 2 != 0
    kernel[odd] = 2 / (np.pi * m[odd])
    kernel = kernel.reshape((-1,) + (1,) * (half_gamma.ndim - 1))
    return fftconvolve(half_gamma, kernel, mode="full", axes=0)[n - 1:2 * n - 1]


def local_green(sig):
    return 1 / (np.sqrt(E - 4 * t_hop - sig) * np.sqrt(E - sig))


def channel_scba(coupling, keep_real):
    """Dilute uniform chain, self-consistent Born approximation."""
    sig = np.full(E.size, -1e-3j)
    for _ in range(400):
        g = local_green(sig)
        new = np.zeros_like(g)
        new[shift:] += (n_ph + 1) * g[:-shift]
        new[:-shift] += n_ph * g[shift:]
        new *= coupling**2
        if not keep_real:
            new = 1j * new.imag
        change = np.max(abs(new - sig))
        sig = 0.5 * (sig + new)
    assert change < 1e-9
    return sig


def density_mobility(sig):
    """Boltzmann-weighted density per site and spin; Kubo mobility in cm2/Vs."""
    win = (E > -0.5) & (E < 0.6)
    e, s = E[win], sig[win]
    boltz = np.exp(-e / kT)
    dos = -local_green(sig)[win].imag / np.pi
    dens = np.sum(dos * boltz) * dE
    # far-tail weight must be negligible for the window to be sufficient
    assert np.sum((dos * boltz)[e < -0.35]) * dE < 1e-3 * dens
    dk = 1.2 / 1500
    k = (np.arange(1500) + 0.5) * dk
    vel = 2 * t_hop * spacing * np.sin(k) / hbar
    a_k = -2 * np.imag(1 / ((e - s)[:, None] - 2 * t_hop * (1 - np.cos(k))[None, :]))
    kernel = (a_k**2) @ vel**2 * dk / np.pi
    return dens, 1e4 * hbar / (4 * np.pi * kT) * np.sum(boltz * kernel) * dE / dens


def golden_mobility(coupling):
    """Boltzmann equation with golden-rule scattering, cm2/Vs."""
    dx = 1e-5
    x = (np.arange(77000) + 0.5) * dx
    e = x * x
    gam = n_ph * 2 / np.sqrt((e + omega) * (4 * t_hop - e - omega))
    above = e > omega
    ee = e[above] - omega
    gam[above] += (n_ph + 1) * 2 / np.sqrt(ee * (4 * t_hop - ee))
    gam *= coupling**2
    rho = 2 * x / np.sqrt(e * (4 * t_hop - e)) * np.exp(-e / kT)
    v2 = (spacing / hbar)**2 * e * (4 * t_hop - e)
    return 1e4 * np.sum(rho * v2 * hbar / gam) / (kT * np.sum(rho))


sig_full, sig_imag = channel_scba(M, True), channel_scba(M, False)
inside = (E > -0.5) & (E < 2.7)
hilbert_error = np.max(abs(hilbert(-sig_full.imag) - sig_full.real)[inside])
assert hilbert_error < 5e-5


def channel_norm(sig, eps):
    return -np.sum(np.imag(1 / (E - eps - sig))) * dE / np.pi


def precursor(sig, time):
    diff = 1 / (E - sig) - 1 / (E + 0.05j)
    return abs(np.sum(np.exp(-1j * E * time / hbar) * diff) * dE / (2 * np.pi))


norms_full = [channel_norm(sig_full, e) for e in (0.0, 0.1)]
norms_imag = [channel_norm(sig_imag, e) for e in (0.0, 0.1)]
assert max(abs(np.array(norms_full) - 1)) < 2e-3
assert abs(norms_imag[0] - 1) > 0.05
early_full, early_imag = precursor(sig_full, -5e-15), precursor(sig_imag, -5e-15)
assert early_full < 2e-3 and early_imag > 10 * early_full
dens_full, mob_full = density_mobility(sig_full)
dens_imag, mob_imag = density_mobility(sig_imag)
# weak coupling must approach the Boltzmann equation; the tolerance covers
# mass renormalization and the smoothing of the emission threshold
mob_weak = density_mobility(channel_scba(0.03, True))[1]
weak_ratio = mob_weak / golden_mobility(0.03)
assert abs(weak_ratio - 1) < 0.25
peak_full = E[np.argmax(-np.imag(1 / (E - sig_full)))]
peak_imag = E[np.argmax(-np.imag(1 / (E - sig_imag)))]
fermi = -0.15
line_density = 2 * np.exp(fermi / kT) / (spacing * 100)

show("Channel effective mass", mass_ratio, "m0")
show("Chain spacing", spacing * 1e9, "nm")
show("Phonon energy", omega * 1e3, "meV")
show("Local coupling M", M, "eV")
show("Hopping", t_hop, "eV")
show("Thermal energy at 300 K", kT * 1e3, "meV")
show("Phonon number", n_ph)
show("Largest Hilbert-transform mismatch away from the window ends, complete", hilbert_error * 1e3, "meV", 2)
show("Norm at k=0, complete", norms_full[0])
show("Norm at k=0, imaginary-only", norms_imag[0])
show("Norm at 100 meV band energy, complete", norms_full[1])
show("Norm at 100 meV band energy, imaginary-only", norms_imag[1])
show("|hbar G| at -5 fs, k=0, complete (nonzero from the finite energy window)", early_full, digits=2)
show("|hbar G| at -5 fs, k=0, imaginary-only", early_imag, digits=3)
show("k=0 spectral peak (highest grid point), complete", peak_full * 1e3, "meV", 4)
show("k=0 spectral peak (highest grid point), imaginary-only", peak_imag * 1e3, "meV", 4)
show("Fermi level from bare band edge", fermi * 1e3, "meV")
show("Line density with Boltzmann weights, complete", line_density * dens_full, "1/cm", 4)
show("Line density with Boltzmann weights, imaginary-only", line_density * dens_imag, "1/cm", 4)
show("Equivalent threshold shift with Boltzmann weights", kT * np.log(dens_full / dens_imag) * 1e3, "mV", 4)
show("Mobility, complete", mob_full, "cm2/Vs", 4)
show("Mobility, imaginary-only", mob_imag, "cm2/Vs", 4)
show("Mobility, golden-rule Boltzmann", golden_mobility(M), "cm2/Vs", 4)
show("Weak-coupling (M=0.03 eV) Kubo/Boltzmann mobility", weak_ratio, digits=4)

# ---------- contacted region with finite occupation ----------
sites, d_dev = 12, 0.004
e_dev = -0.9 + d_dev * np.arange(1001)
step = round(omega / d_dev)
idx = np.arange(sites)
ham = 2 * t_hop * np.eye(sites) - t_hop * (np.eye(sites, k=1) + np.eye(sites, k=-1))
t_lead = 1.5 * t_hop                       # wider contact band, same centre
xl = e_dev - 2 * t_hop + 1e-9j
lead = t_hop**2 * (xl - np.sqrt(xl - 2 * t_lead) * np.sqrt(xl + 2 * t_lead)) / (2 * t_lead**2)
gam_lead = -2 * lead.imag
f_left = 1 / (1 + np.exp((e_dev - 0.05) / kT))
f_right = 1 / (1 + np.exp((e_dev + 0.05) / kT))
base = e_dev[:, None, None] * np.eye(sites) - ham + 0j
base[:, 0, 0] -= lead
base[:, -1, -1] -= lead


def from_above(a):
    out = np.zeros_like(a)
    out[:-step] = a[step:]
    return out


def from_below(a):
    out = np.zeros_like(a)
    out[step:] = a[:-step]
    return out


def device(keep_real):
    s_in = np.zeros((e_dev.size, sites))
    s_out = np.zeros_like(s_in)
    for _ in range(300):
        half = 0.5 * (s_in + s_out)
        sig = -1j * half + (hilbert(half) if keep_real else 0)
        mat = base.copy()
        mat[:, idx, idx] -= sig
        green = np.linalg.inv(mat)
        prob = abs(green)**2
        tot_in, tot_out = s_in.copy(), s_out.copy()
        tot_in[:, 0] += gam_lead * f_left
        tot_in[:, -1] += gam_lead * f_right
        tot_out[:, 0] += gam_lead * (1 - f_left)
        tot_out[:, -1] += gam_lead * (1 - f_right)
        filled = (prob @ tot_in[:, :, None])[:, :, 0]
        empty = (prob @ tot_out[:, :, None])[:, :, 0]
        new_in = M**2 * ((n_ph + 1) * from_above(filled) + n_ph * from_below(filled))
        new_out = M**2 * ((n_ph + 1) * from_below(empty) + n_ph * from_above(empty))
        change = max(np.max(abs(new_in - s_in)), np.max(abs(new_out - s_out)))
        if change < 1e-9:
            break
        s_in += 0.7 * (new_in - s_in)
        s_out += 0.7 * (new_out - s_out)
    assert change < 1e-9
    spectral = -2 * green[:, idx, idx].imag
    assert np.max(abs(spectral - filled - empty)) < 1e-5
    unit = 2 * q * q / const.h * d_dev * 1e6
    left = unit * np.sum(gam_lead * (f_left * empty[:, 0] - (1 - f_left) * filled[:, 0]))
    right = unit * np.sum(gam_lead * (f_right * empty[:, -1] - (1 - f_right) * filled[:, -1]))
    total = 1j * np.sum(green - np.conj(np.swapaxes(green, 1, 2)), axis=0) * d_dev / (2 * np.pi)
    modes = np.linalg.eigh(ham)[1]
    mode_norm = np.real(np.diag(modes.T @ total @ modes))
    return left, right, mode_norm


left_full, right_full, modes_full = device(True)
left_imag, right_imag, modes_imag = device(False)
for left, right in ((left_full, right_full), (left_imag, right_imag)):
    assert abs(left + right) < 1e-5 * abs(left)
dev_full, dev_imag = np.max(abs(modes_full - 1)), np.max(abs(modes_imag - 1))
assert dev_full < 2e-3 and dev_imag > 3 * dev_full
show("Contacted region length", sites * spacing * 1e9, "nm")
show("Contacted region current at 0.1 V, complete", left_full, "uA")
show("Contacted region current at 0.1 V, imaginary-only", left_imag, "uA")
show("Relative current imbalance, imaginary-only", abs(left_imag + right_imag) / abs(left_imag), digits=2)
show("Largest mode-norm error, complete", dev_full, digits=2)
show("Largest mode-norm error, imaginary-only", dev_imag, digits=3)

# ---------- Hermitian electron-phonon problem at zero temperature ----------
ring = 14
ring_band = 2 * t_hop * (1 - np.cos(2 * np.pi * np.arange(ring) / ring))


def ring_green(z):
    return np.mean(1 / (z - ring_band))


def polaron_matrix(max_phonons):
    """Total momentum zero; phonon positions are relative to the electron."""
    states = [c for m in range(max_phonons + 1)
              for c in combinations_with_replacement(range(ring), m)]
    number = {c: i for i, c in enumerate(states)}
    rows, cols, vals = [], [], []
    for c, i in number.items():
        entries = [(i, 2 * t_hop + omega * len(c))]
        for move in (1, -1):
            entries.append((number[tuple(sorted((p + move) % ring for p in c))], -t_hop))
        for j, value in entries:
            rows.append(j)
            cols.append(i)
            vals.append(value)
        if len(c) < max_phonons:
            j = number[tuple(sorted((0,) + c))]
            value = M * np.sqrt(c.count(0) + 1)
            rows += [i, j]
            cols += [j, i]
            vals += [value, value]
    return coo_matrix((vals, (rows, cols)), shape=(len(states),) * 2).tocsr()


one = polaron_matrix(1).toarray()
for z in (0.03 + 0.01j, -0.05 + 0.004j, 0.2 + 0.02j):
    direct = np.linalg.inv(z * np.eye(len(one)) - one)[0, 0]
    assert abs(direct * (z - M**2 * ring_green(z - omega)) - 1) < 1e-8


def ring_scba(e, depth=40):
    if depth == 0:
        return 0.0
    return M**2 * ring_green(e - omega - ring_scba(e - omega, depth - 1))


ground_scba = brentq(lambda e: e - ring_scba(e), -0.3, -0.02)
ground4 = eigsh(polaron_matrix(4), k=1, which="SA")[0][0]
ground5 = eigsh(polaron_matrix(5), k=1, which="SA")[0][0]
assert abs(ground5 - ground4) < 1e-3 and ground5 < ground_scba
show("Zero-temperature ground shift of the finite ring, Born", ground_scba * 1e3, "meV", 4)
show("Zero-temperature ground shift of the finite ring, up to 5 phonons", ground5 * 1e3, "meV", 4)
show("Change from 4 to 5 phonons", (ground5 - ground4) * 1e3, "meV", 2)

# ---------- sizes of other neglected effects ----------
width = 5e-9
subband_gap = 3 * (const.hbar * np.pi / width)**2 / (2 * mass) / q
ratio = omega / (omega + subband_gap)
mean_free_path = np.sqrt(kT * q / mass) * mob_full * 1e-4 * mass / q
eps_high, eps_static = 3.6, 10.0           # rough dielectric constants
rydberg = const.value("Rydberg constant times hc in eV")
alpha = (1 / eps_high - 1 / eps_static) * np.sqrt(rydberg * mass_ratio / omega)
show("Channel width", width * 1e9, "nm")
show("Gap to second subbands", subband_gap * 1e3, "meV", 4)
show("Second-subband pair at zero temperature: added/retained level shift", 4 / 3 * ratio**0.5, digits=3)
show("Second-subband pair at zero temperature: added/retained slope", 4 / 3 * ratio**1.5, digits=3)
show("Occupation at dressed band edge", 1 / (1 + np.exp((peak_full - fermi) / kT)), digits=2)
show("Mean free path from mobility", mean_free_path * 1e9, "nm", 3)
show("Field giving one phonon energy per free path", omega / mean_free_path * 1e-8, "MV/cm", 3)
k_phonon = np.arccos(1 - omega / (2 * t_hop))
show("Lattice dispersion error at phonon energy", 100 * (t_hop * k_phonon**2 / omega - 1), "%", 2)
show("Polar coupling constant from rough dielectric constants 3.6 and 10", alpha, digits=3)
show("Long-range polar shift estimate", -alpha * omega * 1e3, "meV", 3)
print("all good")
```

Output:

```
Gaussian test, square weight real/imaginary part: 1
Level model coupling V: 30 meV
Level model bath width w: 40 meV
Level model upper pole height y: 48.411 meV
Level model residue R: 0.13693
Level model norm, complete: 1
Level model norm, imaginary-only: 0.72615
Level model i*hbar*G at t=-hbar/(2w), imaginary-only: -0.074759
Detuning with accidentally correct norm: 57.847 meV
Residue magnitude at that detuning: 0.084822
Channel effective mass: 0.28 m0
Chain spacing: 0.5 nm
Phonon energy: 44 meV
Local coupling M: 0.11 eV
Hopping: 0.54428 eV
Thermal energy at 300 K: 25.852 meV
Phonon number: 0.22297
Largest Hilbert-transform mismatch away from the window ends, complete: 1.8e-10 meV
Norm at k=0, complete: 1
Norm at k=0, imaginary-only: 1.0814
Norm at 100 meV band energy, complete: 1
Norm at 100 meV band energy, imaginary-only: 0.82237
|hbar G| at -5 fs, k=0, complete (nonzero from the finite energy window): 0.00015
|hbar G| at -5 fs, k=0, imaginary-only: 0.115
k=0 spectral peak (highest grid point), complete: -47.5 meV
k=0 spectral peak (highest grid point), imaginary-only: -1.5 meV
Fermi level from bare band edge: -150 meV
Line density with Boltzmann weights, complete: 5.112e+04 1/cm
Line density with Boltzmann weights, imaginary-only: 1.021e+04 1/cm
Equivalent threshold shift with Boltzmann weights: 41.63 mV
Mobility, complete: 107.8 cm2/Vs
Mobility, imaginary-only: 70.39 cm2/Vs
Mobility, golden-rule Boltzmann: 196.4 cm2/Vs
Weak-coupling (M=0.03 eV) Kubo/Boltzmann mobility: 0.7616
Contacted region length: 6 nm
Contacted region current at 0.1 V, complete: 1.6919 uA
Contacted region current at 0.1 V, imaginary-only: 1.1988 uA
Relative current imbalance, imaginary-only: 5.4e-08
Largest mode-norm error, complete: 1.1e-06
Largest mode-norm error, imaginary-only: 0.169
Zero-temperature ground shift of the finite ring, Born: -35.56 meV
Zero-temperature ground shift of the finite ring, up to 5 phonons: -42.23 meV
Change from 4 to 5 phonons: -0.19 meV
Channel width: 5 nm
Gap to second subbands: 161.2 meV
Second-subband pair at zero temperature: added/retained level shift: 0.617
Second-subband pair at zero temperature: added/retained slope: 0.132
Occupation at dressed band edge: 0.019
Mean free path from mobility: 2.19 nm
Field giving one phonon energy per free path: 0.201 MV/cm
Lattice dispersion error at phonon energy: 0.68 %
Polar coupling constant from rough dielectric constants 3.6 and 10: 1.65
Long-range polar shift estimate: -72.8 meV
all good
```
